\section*{Barrier maximum under a depleted acceptor layer at a metal–semiconductor contact}

\section{Problem}

A metal fills the half-space $x<0$. The semiconductor at $x>0$ is n-type, except for a thin layer $0<x<a$ in which acceptors outnumber donors. The layer has net acceptor density $N_1$ and contains no mobile carriers. Beyond it the donor density is $N_2$. When does the energy barrier met by an electron have its maximum inside the semiconductor instead of at the metal surface? Where is that maximum, and how far does it rise above the barrier at the metal?

Let $U(x)$ be the conduction-band edge measured from the metal Fermi level, and let $U(0)=\Phi$. The interface value $\Phi$ is held fixed: the layer is assumed not to alter the bonding or the charge at the interface itself. In the neutral bulk the band edge lies $\zeta$ above the bulk Fermi level. A bias $V$, positive in the forward direction, raises the bulk, so that $U=\zeta+V$ there. The total drop from metal to bulk is
\begin{equation}
\psi=\Phi-\zeta-V .
\end{equation}

The algebra is in atomic units, with $4\pi\varepsilon_0=1$, and $\kappa$ is the relative permittivity. To return to SI units, replace $4\pi/\kappa$ by $e^2/(\varepsilon_0\kappa)$. Dopant charge is smeared into uniform densities. Depletion is abrupt: there are no free electrons for $x<W$, and the semiconductor is neutral for $x>W$, with $W>a$. Image force and tunnelling are left out at first.

The numerical case is a low-barrier silicide on phosphorus-doped silicon at 300 K, with rough typical values: $\Phi=0.50$ eV, $\kappa=11.7$, $a=10$ nm, $N_1=2\times10^{18}$ cm$^{-3}$ and $N_2=5\times10^{16}$ cm$^{-3}$. For a non-degenerate bulk with ionised donors, $\zeta=kT\ln(N_c/N_2)$. With the conduction-band density $N_c=2.744\times10^{19}$ cm$^{-3}$,
\begin{equation}
\zeta=0.02585\,\ln\frac{2.744\times10^{19}}{5\times10^{16}}\ \text{eV}=0.163\ \text{eV},
\end{equation}
so that $\psi=0.337$ eV at zero bias.

\section{First estimate by scaling}

Two slopes compete at the metal. Donors bend the band so that it falls into the semiconductor, while acceptors bend it the other way. As a first estimate, take the donor charge to be that of the same contact without the layer. Its depletion width $W_0$ follows from a parabola with curvature $4\pi N_2/\kappa$ and total drop $\psi$:
\begin{equation}
\psi=\frac{2\pi N_2W_0^2}{\kappa},\qquad
W_0^2=\frac{\kappa\psi}{2\pi N_2}.
\label{w0}
\end{equation}
The donors then contribute a slope $-4\pi N_2W_0/\kappa$ at the metal, and the layer contributes $+4\pi N_1a/\kappa$. The band rises from the metal if
\begin{equation}
N_1a\gtrsim N_2W_0 .
\end{equation}
The net slope $4\pi(N_1a-N_2W_0)/\kappa$ is used up by the curvature $4\pi N_1/\kappa$ over a distance
\begin{equation}
x_{\rm est}=a-\frac{N_2}{N_1}W_0 ,
\label{xest}
\end{equation}
and the parabola over this distance has height $2\pi N_1x_{\rm est}^2/\kappa$. The natural energy scale is therefore
\begin{equation}
E_a=\frac{2\pi N_1a^2}{\kappa},
\end{equation}
which is 0.1547 eV here.

For the example $W_0^2=8714$ nm$^2$, so $W_0=93.3$ nm. The estimated critical acceptor density is $N_2W_0/a=4.67\times10^{17}$ cm$^{-3}$. The chosen layer is well above it, and
\begin{equation}
x_{\rm est}=10-\frac{93.3}{40}=7.67\ \text{nm},\qquad
E_a\left(\frac{x_{\rm est}}{a}\right)^2=0.091\ \text{eV}.
\end{equation}
The weak point is the donor charge, which was not allowed to respond to the layer.

\section{Exact solution of the depletion model}

\subsection{Slope and criterion}

The electron energy is minus the electrostatic potential, apart from a constant. Poisson's equation therefore reads $U''=4\pi\rho/\kappa$, where $\rho$ is the charge density:
\begin{equation}
U''=\begin{cases}
-4\pi N_1/\kappa, & 0<x<a,\\
+4\pi N_2/\kappa, & a<x<W.
\end{cases}
\end{equation}
Write $d=W-a$ for the width of the depleted donor region. Since $U'(W)=0$, integration back from $W$ gives
\begin{equation}
U'(x)=-\frac{4\pi N_2}{\kappa}(W-x),\qquad a<x<W .
\label{donorslope}
\end{equation}
At $x=a$ this is $-4\pi N_2d/\kappa$. The slope is continuous there, because the permittivity is uniform and there is no sheet of charge. Inside the layer,
\begin{align}
U'(x)&=U'(a)-\int_x^aU''\,dx'\nonumber\\
&=\frac{4\pi}{\kappa}\left[N_1(a-x)-N_2d\right].
\label{layerslope}
\end{align}
This slope decreases steadily with $x$ and is negative at $a$. It has one zero in $0<x<a$ if $U'(0)>0$, and none otherwise. Beyond $a$ the band falls all the way to $W$. The maximum is therefore inside the semiconductor if and only if
\begin{equation}
N_1a>N_2d .
\label{criterion}
\end{equation}
The acceptor charge per area must exceed the depleted donor charge per area. The difference is balanced by charge on the metal surface, whose sign changes at the threshold.

Setting \eqref{layerslope} to zero gives the position
\begin{equation}
x_m=a-\frac{N_2}{N_1}d .
\label{xm}
\end{equation}
With this definition the layer slope is $4\pi N_1(x_m-x)/\kappa$, and the added height is
\begin{equation}
\Delta\Phi=\frac{4\pi N_1}{\kappa}\int_0^{x_m}(x_m-x)\,dx
=\frac{2\pi N_1x_m^2}{\kappa}=E_a\left(\frac{x_m}{a}\right)^2 .
\label{height}
\end{equation}
If \eqref{criterion} fails, the maximum is at the metal and $\Delta\Phi=0$.

\subsection{Depletion width}

It remains to find $d$ from the given drop. The drop across the layer is
\begin{equation}
U(0)-U(a)=-\int_0^aU'\,dx=\frac{2\pi}{\kappa}\left(2N_2da-N_1a^2\right),
\label{layerdrop}
\end{equation}
and the drop across the donors, from \eqref{donorslope}, is $2\pi N_2d^2/\kappa$. Their sum is
\begin{equation}
\psi=\frac{2\pi}{\kappa}\left(N_2d^2+2N_2da-N_1a^2\right).
\label{psi}
\end{equation}
Since $d^2+2da=W^2-a^2$, this becomes
\begin{equation}
W^2=\frac{\kappa\psi}{2\pi N_2}+a^2\left(1+\frac{N_1}{N_2}\right).
\label{width}
\end{equation}
A depleted donor region, $d>0$, requires $\psi>-E_a$.

\subsection{Threshold in bias and in doping}

By \eqref{width}, $d$ grows with $\psi$. Criterion \eqref{criterion} is therefore equivalent to $\psi<\psi_t$, where $\psi_t$ is the drop at which $d=N_1a/N_2$. Substitution in \eqref{psi} gives
\begin{align}
\psi_t&=\frac{2\pi}{\kappa}\left(\frac{N_1^2a^2}{N_2}+2N_1a^2-N_1a^2\right)\nonumber\\
&=E_a\left(1+\frac{N_1}{N_2}\right).
\label{psit}
\end{align}
A thin, heavily doped layer is thus not sufficient by itself, because the outcome also depends on the bias. At fixed $\psi>0$, setting $\psi=\psi_t$ gives the quadratic
\begin{equation}
N_1^2+N_1N_2=\frac{\kappa\psi N_2}{2\pi a^2}=N_2^2\frac{W_0^2}{a^2},
\end{equation}
whose positive root is the critical density
\begin{equation}
N_{1c}=\frac{N_2}{2}\left(\sqrt{1+\frac{4W_0^2}{a^2}}-1\right).
\label{n1c}
\end{equation}

\subsection{Numbers at zero bias}

The two terms of \eqref{width} are 8714 and 4100 nm$^2$, so
\begin{equation}
W=\sqrt{12814}\ \text{nm}=113.2\ \text{nm},\qquad d=103.2\ \text{nm}.
\end{equation}
The acceptor sheet density is $2.00\times10^{12}$ cm$^{-2}$ and the depleted donor sheet density is $5.16\times10^{11}$ cm$^{-2}$, so the maximum is inside. Then
\begin{align}
x_m&=10-\frac{103.2}{40}=7.42\ \text{nm}=74.2\ \text{angstrom},\\
\Delta\Phi&=0.1547\times(0.742)^2\ \text{eV}=0.085\ \text{eV}.
\end{align}
The total electrostatic barrier is 0.585 eV. The critical density \eqref{n1c} is
\begin{equation}
N_{1c}=2.5\times10^{16}\left(\sqrt{349.6}-1\right)=4.42\times10^{17}\ \text{cm}^{-3}.
\end{equation}

\subsection{Response to bias}

Differentiating \eqref{width} gives $dW/d\psi=\kappa/(4\pi N_2W)$. With \eqref{xm}, $dx_m/d\psi=-\kappa/(4\pi N_1W)$, and hence
\begin{equation}
\frac{d\Delta\Phi}{d\psi}=\frac{4\pi N_1x_m}{\kappa}\,\frac{dx_m}{d\psi}=-\frac{x_m}{W}.
\label{biasslope}
\end{equation}
This is $-0.066$ at zero bias. Reverse bias exposes more donor charge, which moves the maximum towards the metal and lowers it. At 1 V reverse bias $x_m=5.33$ nm and $\Delta\Phi=0.044$ eV; at 3 V they are 2.73 nm and 0.012 eV. The maximum reaches the metal at $\psi_t=0.1547\times41\ \text{eV}=6.34$ eV, a reverse bias of 6.0 V.

Just below threshold, $x_m$ is linear in $\psi_t-\psi$. Since $W=a(1+N_1/N_2)\equiv W_t$ at threshold, \eqref{height} gives to leading order
\begin{equation}
\Delta\Phi\simeq\frac{\kappa(\psi_t-\psi)^2}{8\pi N_1W_t^2}.
\end{equation}
The added height vanishes quadratically, without a jump. In the opposite limit, $N_1a\gg N_2d$, the maximum approaches the inner edge of the layer and $\Delta\Phi$ approaches its upper bound $E_a$. This limit requires that the layer stay free of holes. For the 10 nm silicon layer at zero bias it is out of reach: at $N_1=10^{19}$ cm$^{-3}$ the formulas give $\Delta\Phi=0.85E_a$ with the maximum already more than the band gap above the Fermi level. A thinner, more heavily doped layer comes closer.

\section{Comparison of estimate and solution}

The estimate \eqref{xest} has the form of \eqref{xm} with $W_0$ in place of $d$. The error therefore lies entirely in the donor charge. Subtracting \eqref{w0} from \eqref{psi} and using $N_1a-2N_2d=N_1(2x_m-a)$, which follows from \eqref{xm}, gives
\begin{equation}
d^2-W_0^2=\frac{N_1}{N_2}a^2-2da=\frac{N_1}{N_2}\,a\,(2x_m-a).
\label{compare}
\end{equation}
If the maximum lies deeper than $a/2$, the band edge at $x=a$ is higher than at the metal, by \eqref{layerdrop}. The donors must then support more than $\psi$, and the estimate has too little donor charge. If the maximum is shallower than $a/2$, the layer supports part of the drop and the error has the other sign.

Both cases occur in the example. At zero bias the donor width is 103.2 nm instead of 93.3 nm; the estimated position, 7.67 nm, is too deep by 0.25 nm, and the estimated height, 0.091 eV, is about 7\% above the model's exact value. At 3 V reverse bias $W_0=293.8$ nm, so the estimate is $10-293.8/40=2.66$ nm, slightly less than the exact 2.73 nm.

For the critical density, expansion of \eqref{n1c} for $a\ll W_0$ gives
\begin{equation}
N_{1c}\simeq\frac{N_2W_0}{a}-\frac{N_2}{2}.
\end{equation}
The leading term is the scaling estimate. The correction, $0.25\times10^{17}$ cm$^{-3}$, accounts for the difference between $4.67\times10^{17}$ and $4.42\times10^{17}$ cm$^{-3}$. Scaling is thus reliable for the threshold when the layer is much thinner than the depletion region.

\section{What the depletion model leaves out}

\subsection{Free electrons at the depletion edge}

At zero bias let $u=U-\zeta$. Free electrons in the donor region have density $N_2e^{-u/kT}$, so $U''=(4\pi N_2/\kappa)(1-e^{-u/kT})$. Multiplying by $U'$ and integrating from the bulk, where $u=U'=0$, gives
\begin{equation}
\frac{U'^2}{2}=\frac{4\pi N_2}{\kappa}\left[u-kT\left(1-e^{-u/kT}\right)\right].
\end{equation}
At $x=a$, $u$ is about $16\,kT$ here and the exponential is negligible. Define $d$ by $U'(a)=-4\pi N_2d/\kappa$. Then $u(a)-kT=2\pi N_2d^2/\kappa$, where abrupt depletion has $u(a)$ alone. The layer equations are unchanged, so the effect is to replace $\psi$ by $\psi-kT$. This gives $x_m=7.495$ nm and $\Delta\Phi=0.0869$ eV. A numerical solution of Poisson's equation with free electrons gives the same values to these digits.

\subsection{Image force and tunnelling}

The image energy $-1/(4\kappa x)$ lowers the maximum by 0.004 eV. For the same $\Phi$, $\psi$ and $N_2$ but no acceptor layer, it lowers the barrier by 0.030 eV, because that maximum lies only 2.1 nm from the metal. Measured against this image-lowered contact, the layer adds 0.111 eV. The image energy also places a maximum inside an ordinary contact, so the sharp criterion \eqref{criterion} belongs to the electrostatic barrier alone.

Tunnelling through the top of the barrier, estimated semiclassically and averaged over a thermal distribution, lowers the effective barrier at zero bias by 0.002 eV for the light silicon mass (0.19 electron masses) and by less for the heavy one (0.92).

\subsection{The real contact}

The parameters are meant for a silicide contact with a shallow, electrically active acceptor implant, and they are rough. The uniform box is an idealisation, since an implanted profile is graded. A half-Gaussian with the same total acceptor dose and mean depth gives, with free electrons included, $x_m=7.19$ nm and $\Delta\Phi=0.074$ eV, compared with 0.087 eV for the box.

Smeared charge is a strained assumption here. The mean lateral spacing of acceptors is 7.1 nm, about the depth of the maximum. For independent random positions, each acceptor with its image in the metal contributes an energy $v=(1/r-1/r')/\kappa$, where $r$ and $r'$ are the distances to the acceptor and to its image. The variance at depth $x_m$ is
\begin{equation}
\sigma^2=N_1\int_{0<z<a}v^2\,d^3r ,
\end{equation}
which gives $\sigma=0.041$ eV, nearly half of $\Delta\Phi$. This counts only the net acceptors; treating the compensated acceptors and all ionised donors as independent random charges as well raises it to 0.042 eV. At a fixed depth this is a spread from point to point, not a shift of the mean. The calculated 0.085 eV is therefore the maximum of the laterally averaged potential. It is not the average of the local maxima, which lie at different depths. Current would favour the lower places.

Other conditions hold for these numbers. At zero bias the hole density at the maximum is about $10^{-8}N_1$, so the layer is free of holes; a much stronger layer would bring the valence band near the Fermi level and end this. In the bulk, 98\% of the phosphorus is ionised. At 400 K, with $\Phi$ and $\kappa$ held fixed, $\zeta$ rises, $\psi$ falls, and the abrupt-depletion value of $\Delta\Phi$ rises from 0.085 to 0.090 eV. At the threshold bias the largest field is 0.31 MV/cm. With rough ionisation data for silicon, the electron ionisation integral is about 0.1, well below the value 1 associated with avalanche breakdown, so the threshold is within reach in a planar contact without field crowding at its edges. The remaining values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
criterion cases tested: 16
input barrier at metal: 0.50 eV
input relative permittivity: 11.7
input layer thickness a: 10.0 nm
input net acceptors N1: 2.0e+18 cm^-3
input donors N2: 5.0e+16 cm^-3
input temperature: 300 K; kT = 0.02585 eV
input masses: 0.92, 0.19 electron masses
input gap: 1.12 eV; valence density: 2e+19 cm^-3
input P donor binding: 0.045 eV
conduction-band density: 2.744e+19 cm^-3
bulk band edge above Fermi level: 0.1631 eV
zero-bias drop psi: 0.3369 eV
W^2, bulk-drop term: 8714.2 nm^2
W^2, layer term: 4100.0 nm^2
depletion edge W: 113.20 nm
depleted donor width W-a: 103.20 nm
acceptor sheet density: 2.000e+12 cm^-2
depleted donor sheet density: 5.160e+11 cm^-2
critical N1 at zero bias: 4.424e+17 cm^-3
PEAK POSITION: 7.420 nm = 74.20 angstrom
ADDED HEIGHT: 0.0851 eV
total barrier: 0.5851 eV
upper bound on added height: 0.1547 eV
slope of U at metal: 0.230 MV/cm (times e)
d(added height)/d(psi), numerical: -0.06555
-x_m/W: -0.06555
reverse 1 V: peak 5.333 nm, added 0.0440 eV
reverse 3 V: peak 2.733 nm, added 0.0116 eV
threshold drop: 6.341 eV
threshold reverse bias: 6.004 V
largest field at threshold: 0.309 MV/cm
rough ionisation data: 7e+05 cm^-1, 1.2 MV/cm
electron ionisation integral at threshold: 0.106
with free electrons: peak 7.495 nm, added 0.08688 eV
formula at psi-kT: peak 7.495 nm, added 0.08688 eV
graded layer: peak 7.190 nm, added 0.0744 eV
image force, layer: peak 7.593 nm
image lowering, layer: 0.0041 eV
image force, no layer: peak 2.088 nm
image lowering, no layer: 0.0296 eV
gain over no-layer contact, with image: 0.1107 eV
tunnel lowering, light mass: 0.0020 eV
tunnel lowering, heavy mass: 0.0004 eV
mean lateral acceptor spacing: 7.07 nm
rms energy from random acceptors: 0.0406 eV
holes at peak / N1: 1.0e-08
ionised fraction of P in bulk: 0.980
at 400 K: peak 7.625 nm, added 0.0899 eV
\end{verbatim}
